# Thermal occupation of an optical phonon and its emission-to-absorption ratio

## Problem

Electrons in a polar semiconductor exchange energy with longitudinal optical phonons of energy $E_{\rm ph}=92$ meV. The lattice is in equilibrium at $T=300$ K, where $k_BT=25.852$ meV.

(a) What is the mean number $N$ of phonons in one such mode?

(b) Emission and absorption rates contain different functions of the occupation. What are these functions, and what is their ratio?

(c) What does this ratio say about a single electron of energy $2E_{\rm ph}=184$ meV, and about the whole electron gas in equilibrium?

Each mode is treated as a harmonic oscillator. Electron energies are measured from the band edge, and the electrons are dilute enough for Maxwell–Boltzmann statistics until this is examined at the end. The case is modelled on lightly doped n-type GaN at low field.

## First estimate by scaling

The occupation depends on one dimensionless number,

$$x=\frac{E_{\rm ph}}{k_BT}=\frac{92}{25.852}=3.5587 .$$

Classical equipartition gives an oscillator the mean energy $k_BT$, which would mean about $k_BT/E_{\rm ph}=1/x=0.281$ phonons. But equipartition requires level spacings small compared with $k_BT$, and here the spacing is three and a half times larger.

The opposite picture is more suitable. The mode is nearly always in its ground state, and its first excited level has relative weight $e^{-x}$. Neglecting higher levels and the small change in normalization,

$$N\approx e^{-x}=0.0285 .$$

Absorption needs a phonon that is already present, so it should scale as $N$. Emission can occur into an empty mode, so its factor should be close to 1. The ratio is then roughly $1/N\approx e^x\approx 35$.

For the electron gas, the same exponential appears again. Emission requires an electron energy above $E_{\rm ph}$, and such electrons are rarer by a factor of order $e^{-x}$. The large emission factor and the small number of emitters should therefore compensate, leaving total rates of the same order.

## Exact solution

### Mean occupation

The oscillator levels are $E_n=(n+\tfrac12)E_{\rm ph}$. In the Boltzmann weights the zero-point term is a common factor and cancels on normalization. With $r=e^{-x}<1$, the probability of level $n$ is

$$p_n=\frac{r^n}{\sum_{m=0}^{\infty}r^m}=(1-r)r^n,$$

because the geometric series sums to $1/(1-r)$. Differentiating that series with respect to $r$ and multiplying by $r$ gives

$$\sum_{n=0}^{\infty}n r^n=r\frac{d}{dr}\frac{1}{1-r}=\frac{r}{(1-r)^2}.$$

Hence

$$N=\sum_n n p_n=(1-r)\frac{r}{(1-r)^2}=\frac{r}{1-r}=\frac{1}{e^x-1},$$

where the last step divides numerator and denominator by $r$. Since $e^x=35.12$,

$$N=\frac{1}{34.12}=0.0293 .$$

This answers (a): to two significant figures, $N=0.029$. A direct sum over the first 200 levels gives the same value, 0.02931.

### Emission and absorption factors

The electron couples linearly to the lattice displacement. In oscillator units the displacement is

$$Q=\frac{a+a^\dagger}{\sqrt2},\qquad [a,a^\dagger]=1,\qquad a^\dagger a|n\rangle=n|n\rangle .$$

The operator $a$ lowers $n$ by one and $a^\dagger$ raises it by one. The squared lengths of the resulting vectors are

$$\langle n|a^\dagger a|n\rangle=n,\qquad
\langle n|aa^\dagger|n\rangle=\langle n|(a^\dagger a+1)|n\rangle=n+1 .$$

Thus $a|n\rangle=\sqrt n\,|n-1\rangle$ and $a^\dagger|n\rangle=\sqrt{n+1}\,|n+1\rangle$, with the usual choice of phases. Different levels are orthogonal, so only one term of $Q$ contributes to each transition:

$$|\langle n+1|Q|n\rangle|^2=\frac{n+1}{2},\qquad
|\langle n-1|Q|n\rangle|^2=\frac n2 .$$

In the golden rule, rates are proportional to squared matrix elements. Averaging over the initial phonon number, and dropping the common factor $1/2$, gives

$$\text{emission}:\ \sum_n p_n(n+1)=N+1,\qquad
\text{absorption}:\ \sum_n p_n n=N .$$

The term 1 is spontaneous emission, which survives when the mode is empty. The term $N$ in the emission factor is stimulated emission. At 300 K it adds only 2.9% to the spontaneous part.

The ratio follows from

$$N+1=\frac{1}{e^x-1}+\frac{e^x-1}{e^x-1}=\frac{e^x}{e^x-1},$$

so that

$$\frac{N+1}{N}=e^x=\frac{1.02931}{0.02931}\approx35.1 .$$

This answers (b). As a test that does not use ladder operators, the oscillator was solved by finite differences on 1001 points between $Q=-10$ and $Q=10$. Thermal averages of the doubled squared matrix elements gave 1.02926 for emission and 0.02931 for absorption, in agreement with $N+1$ and $N$ within the required relative accuracy of $10^{-3}$.

### One electron at 184 meV

A scattering rate also contains the coupling strength and the available final states. A longitudinal optical vibration creates a polarization wave. Its electric field is proportional to the polarization amplitude, and a potential $\phi$ of wavenumber $q$ has a field of magnitude $q|\phi|$. For an amplitude independent of $q$, the potential therefore varies as $1/q$ and the squared coupling as $1/q^2$. Screening by the electrons is neglected; as a rough measure of its size, static Debye screening at $10^{17}$ cm$^{-3}$ and 300 K would raise the rate ratio found below from 27.0 to about 27.4–27.6, for dielectric constants of 9.5 and 5.35.

Measure energy in units of $E_{\rm ph}$ and wavenumber in units of $q_0=\sqrt{2mE_{\rm ph}}/\hbar$. A parabolic band then has $E=k^2$. Let $k$ and $k'$ be the initial and final wavenumbers, and $\mu$ the cosine of the angle between them. Momentum conservation gives

$$q^2=k^2+k'^2-2kk'\mu .$$

The sum over final states contains $k'^2\,dk'$. Energy conservation fixes $E'$ and replaces $dk'$ by $dk'/dE'=1/(2k')$. Apart from constants common to both processes, the final-state factor is

$$S=\frac{k'}{2}\int_{-1}^{1}\frac{d\mu}{k^2+k'^2-2kk'\mu}.$$

At fixed $k$ and $k'$, $2q\,dq=-2kk'\,d\mu$, so $d\mu=-q\,dq/(kk')$. The limits $\mu=-1$ and $\mu=1$ become $q=k+k'$ and $q=|k-k'|$. Reversing them removes the minus sign:

$$S=\frac{1}{2k}\int_{|k-k'|}^{k+k'}\frac{dq}{q}
=\frac{1}{2k}\ln\frac{k+k'}{|k-k'|}.$$

For initial energy 2, $k=\sqrt2$. Emission leads to energy 1 and $k'=1$; absorption leads to energy 3 and $k'=\sqrt3$. The prefactor $1/(2k)$ cancels in the ratio:

$$\frac{S_{\rm em}}{S_{\rm abs}}=
\frac{\ln[(\sqrt2+1)/(\sqrt2-1)]}
{\ln[(\sqrt3+\sqrt2)/(\sqrt3-\sqrt2)]}=0.7689 .$$

The ratio of the actual rates is

$$\frac{W_{\rm em}}{W_{\rm abs}}=35.12\times0.7689=27.0 .$$

It is below 35 because the allowed phonon wavenumbers span a larger ratio in absorption than in emission, and each equal interval of $\ln q$ contributes equally.

The energy of the electron matters. Below $E_{\rm ph}$, emission is forbidden and the rate ratio is zero. Just above threshold $k'$ is small, and $\ln[(k+k')/(k-k')]\approx2k'/k$ with $k\approx1$ gives $S_{\rm em}\approx k'$. Far above threshold, $|k-k'|\approx1/(2k)$ for both processes, the two logarithms approach each other, and the rate ratio tends to $e^x$ in this parabolic model.

### The whole electron gas

Consider two electron states, $A$ at energy $E$ and $B$ at $E+E_{\rm ph}$. The coupling is Hermitian, so its squared electronic matrix element $w$ is the same for $A\to B$ and $B\to A$. With electron occupations $f_A$ and $f_B$,

$$R_{A\to B}=w f_A N,\qquad R_{B\to A}=w f_B(N+1).$$

If the electrons have the lattice temperature, $f_B/f_A=e^{-x}$, and

$$\frac{R_{B\to A}}{R_{A\to B}}
=\frac{f_B}{f_A}\frac{N+1}{N}=e^{-x}e^x=1 .$$

The equality holds for each pair and hence for the totals. Separate numerical integration of total emission and absorption, with the polar factor $S$ and a Maxwell distribution at 300 K, gives a ratio of 1.000000. The factor 35 therefore does not mean that an equilibrium electron gas emits 35 times as many phonons as it absorbs. This completes (c).

The fraction of electrons able to emit can also be found. In a parabolic band the density of states is proportional to $\sqrt E$. With $t=E/k_BT$ and $\int_0^\infty\sqrt t\,e^{-t}dt=\sqrt\pi/2$,

$$F=\frac{2}{\sqrt\pi}\int_x^\infty\sqrt t\,e^{-t}dt .$$

Integration by parts gives

$$\int_x^\infty\sqrt t\,e^{-t}dt
=\sqrt x\,e^{-x}+\frac12\int_x^\infty\frac{e^{-t}}{\sqrt t}dt .$$

Setting $t=u^2$ turns the last term into $\int_{\sqrt x}^{\infty}e^{-u^2}du=(\sqrt\pi/2)\,{\rm erfc}(\sqrt x)$. Therefore

$$F={\rm erfc}(\sqrt x)+2\sqrt{\frac{x}{\pi}}\,e^{-x}=0.068 .$$

About 93% of the electrons can absorb an optical phonon but cannot emit one.

## Comparison of estimate and solution

The low-temperature estimate of $N$ is low by a known amount. Since $N=r/(1-r)$, its ratio to the exact value is $r/N=1-r$, so the error relative to the exact $N$ is $-r$, or $-2.8\%$. The missing contribution comes from the higher levels and the normalization.

The estimate $1/N\approx e^x$ for the ratio gives the exact expression because two approximations cancel. Replacing $N+1$ by 1 lowers the ratio, while replacing $N$ by $e^{-x}$ raises it, and both changes are by the factor $1-r$ or its inverse. Keeping $N+1$ but using $N\approx r$ would give $(1+r)/r=e^x+1=36.1$ instead.

The classical value 0.281 is too large by a factor of 9.6. Its range of use follows from expanding the exact result for $x\ll1$:

$$\frac{1}{e^x-1}=\frac{1}{x(1+x/2+\cdots)}=\frac1x-\frac12+\cdots .$$

At $x=3.56$ the first correction, $-0.5$, is already larger in size than the leading term, and stopping after these two terms would give a negative occupation. Five further terms are needed to come within 2% of $N$, so the closed formula is the sensible choice. In its proper regime $N$ is large and $(N+1)/N\approx1+x$, so emission and absorption factors become nearly equal.

For the single electron, the estimate of 35 exceeds the calculated 27 at 184 meV because it ignores the final states. For the gas, $e^{-x}=2.8\%$ underestimates the 6.8% able to emit, because the density of states grows with energy; a constant density of states would give exactly $\int_x^\infty e^{-t}dt=e^{-x}$. The conclusion that the totals have the same order is sharpened to equality by detailed balance.

## How far the numbers can be trusted

### Phonon energy

Differentiating the occupation at fixed temperature gives

$$\frac{dN}{dE_{\rm ph}}=-\frac{1}{k_BT}\frac{e^x}{(e^x-1)^2}
=-\frac{N(N+1)}{k_BT}.$$

The relative slope is $-(N+1)/(k_BT)=-3.98\%$ per meV. Moving the phonon energy from 91 to 93 meV changes $N$ from 0.0305 to 0.0282 and the ratio from 33.8 to 36.5. Two significant figures are therefore all that a phonon energy known to about 1 meV can support.

A phonon lifetime of 1 ps corresponds to an energy width $\hbar/\tau=0.66$ meV. For a symmetric spread with rapidly falling tails, such as a Gaussian, the linear changes on the two sides cancel and the mean of $N$ changes only at second order in the width, here by less than 0.01%. A lifetime-broadened line is Lorentzian, however, and its slowly falling low-energy tail samples large $N$, so the change is linear in the width. For a full width of 0.66 meV it is about $+0.3\%$ if the tails are cut at $\pm20$ meV and about $+2\%$ for a damped-oscillator line shape, smaller than the effect of a 1 meV shift of the line centre.

### Temperature

At 450 K, with $E_{\rm ph}$ held at 92 meV, $N=0.103$ and $(N+1)/N=10.7$. The absorption factor has grown by 3.5 times, while the emission factor has grown by about 7%. At fixed electron energy, band structure and coupling, the corresponding rates change by the same factors.

If the phonons were at 450 K but the electrons remained at 300 K, the emission-to-absorption ratio for the gas would be

$$e^{-3.5587}\times10.72=\frac{10.72}{35.12}=0.305 .$$

Absorption would then dominate and heat the electrons. Equality of the totals thus depends on a common temperature.

### Phonons driven out of equilibrium

Take an electron density $n=10^{17}$ cm$^{-3}$, mobility $\mu_e=1000$ cm$^2$/Vs and field $\mathcal E=1$ kV/cm. The drift velocity is $\mu_e\mathcal E$ and the force is $e\mathcal E$, so each electron receives power

$$P=e\mu_e\mathcal E^2=1.0\times10^9\ {\rm eV/s}.$$

Suppose that all this power enters optical phonons, which live for $\tau=1$ ps, and that they occupy modes with $q<q_0$. Here $q_0$ is the wavenumber emitted by an electron at threshold, whose final wavenumber is zero. The sphere only sets the scale for the number of modes: the limits $|k-k'|$ and $k+k'$ multiply to $q_0^2$, and equal intervals of $\ln q$ contribute equally, so half of the emitted phonons lie above $q_0$. For a rough effective mass of 0.2 electron masses, $q_0=0.695$ nm$^{-1}$. One mode occupies a volume $(2\pi)^3$ in wavevector space per unit crystal volume, so the mode density is

$$D=\frac{4\pi q_0^3/3}{(2\pi)^3}=\frac{q_0^3}{6\pi^2}
=5.67\times10^{18}\ {\rm cm^{-3}}.$$

In steady state, generation balances decay:

$$\Delta N=\frac{nP\tau}{E_{\rm ph}D}
=\frac{10^{17}\times10^9\times10^{-12}}{0.092\times5.67\times10^{18}}
=1.9\times10^{-4}.$$

This is 0.65% of the equilibrium $N$. It is an estimate of order of magnitude, not a bound: emission concentrated in fewer modes would raise their occupation further. With the other quantities fixed, $\Delta N$ grows as $\mathcal E^2$, so equilibrium occupation is a low-field assumption.

### Electron statistics and band shape

At the same density and 300 K, Fermi–Dirac statistics give an occupation of 0.043 at the band edge and 0.0013 at 92 meV. Pauli blocking thus reduces emission into the band edge by about 4%, and emission from 184 meV by about 0.1%. Neither changes the phonon factor 35.

A nonparabolic band, $E(1+\alpha E)=\hbar^2k^2/(2m)$ with $\alpha=0.3$ per eV, changes both $k$ and $dk/dE$. In the units used for $S$, with $\alpha$ multiplied by $E_{\rm ph}$, $dk'/dE'=(1+2\alpha E')/(2k')$. The final state after absorption has the higher energy and gains more weight. The rate ratio at 184 meV falls from 27.0 to 24.6, or by 8.9% relative to the parabolic result. Changes in the overlap of the band wavefunctions are left out.

### Relation to a GaN device

The phonon energy, mass, nonparabolicity and lifetime are rough typical values for GaN. The mobility is towards the upper end for a layer of this doping. A working power transistor need not keep its lattice at 300 K: self-heating to 450 K would lower the factor from 35 to about 11. High-field regions and dense transistor channels can also drive the phonons away from equilibrium, and the low-field estimate above should not be carried over to them. The numerical output below collects the values for this example.

## Calculated quantities

```
Phonon energy: 92 meV
Lattice temperature: 300 K
Thermal energy kB T: 25.852 meV
x = E_ph/(kB T): 3.5587
exp(x): 35.12
Occupation N, closed formula: 0.02931
Occupation N, explicit level sum: 0.02931
Emission factor N+1: 1.02931
Ratio (N+1)/N: 35.12
N+1 from grid oscillator: 1.02926
N from grid oscillator: 0.02931
Classical estimate kB T/E_ph: 0.2810
Low-temperature estimate exp(-x): 0.02848
Slope dN/dE_ph: -0.001167 per meV
Relative slope of N: -3.98 % per meV
N at 91 meV: 0.03050
(N+1)/N at 91 meV: 33.79
N at 93 meV: 0.02817
(N+1)/N at 93 meV: 36.50
Electron energy for rate comparison: 184 meV
Final-state ratio S_em/S_abs: 0.7689
One-electron emission/absorption rate ratio: 27.00
Fraction of electrons above E_ph: 6.82 %
Total emission/absorption, equilibrium: 1.000000
Hot lattice temperature: 450 K
N at hot lattice temperature: 0.1028
(N+1)/N at hot lattice temperature: 10.72
Total em./abs., 450 K phonons, 300 K electrons: 0.305
Effective mass: 0.2 electron masses
Electron density: 1.00e+17 cm^-3
Mobility: 1000 cm^2/Vs
Field: 1 kV/cm
Phonon lifetime: 1 ps
Lifetime width hbar/tau: 0.658 meV
Wavenumber q0: 0.695 nm^-1
Mode density inside q0: 5.667e+18 cm^-3
Joule power per electron: 1.000e+09 eV/s
Hot-phonon excess Delta N: 1.92e-04
Hot-phonon excess relative to N: 0.65 %
Effective density of states Nc: 2.244e+18 cm^-3
Electron occupation at band edge: 0.0433
Electron occupation at 92 meV: 0.00129
Nonparabolicity alpha: 0.3 per eV
One-electron rate ratio, nonparabolic: 24.59
Change from nonparabolicity: -8.9 %
```
